# Massive-vector bremsstrahlung on a nucleus by the improved Weizsäcker–Williams method

## Problem

An electron of mass \(m\) and energy \(E\) passes a nucleus, treated as a fixed point charge \(Ze\). It emits a vector particle \(V\) of mass \(M\), coupled to the electron current with strength \(\varepsilon e\). Let \(x\) be the energy of \(V\) divided by \(E\).

(a) Find \(d\sigma/dx\) to lowest order in the nuclear field, when all energies are large compared with masses and transverse momenta.

(b) For \(M\gg m\) and \(Em\gg M^2\), find where the spectrum is largest.

(c) Compare with photon emission, \(M=0\), \(\varepsilon=1\).

Units are \(\hbar=c=1\), with \(e^2=4\pi\alpha\) and metric \((+,-,-,-)\). Energies are in MeV, because atomic units are unnatural here. Atomic screening, nuclear size and recoil, and higher orders in \(Z\alpha\) are left out.

## Hints

1. Use \(v^\pm=v^0\pm v^z\), so that \(v^2=v^+v^--v_\perp^2\), with \(z\) along the incoming electron.
2. A static field transfers no energy. What does current conservation then say about the longitudinal current?
3. Reduce the problem to \(e\gamma\to eV\), with a flux of photons in front.
4. "Improved" means here that the flux is evaluated once for each \(x\), at the smallest momentum transfer, instead of at every emission angle.
5. Near \(x=1\), measure \(1-x\) in units of \(m^2/M^2\).

## Solution

### Kinematics

The momenta are \(p\to p'+k\), with \(k\) that of \(V\), and the nucleus supplies \(q=p'+k-p\), \(q^0=0\). For small angles \(p^+\simeq2E\), \(k^+\simeq2xE\), \(p'^+\simeq2(1-x)E\). Let \(k_\perp\) be the transverse momentum of \(V\). For small \(q_\perp\) that of the electron is \(-k_\perp\). Since \(q^0=0\), \(\kappa\equiv-q_z=q^-\), and

\[
\kappa=\frac{M^2+k_\perp^2}{2xE}+\frac{m^2+k_\perp^2}{2(1-x)E}-\frac{m^2}{2E}
=\frac{k_\perp^2+\mu^2}{2Ex(1-x)},
\]
\[
\mu^2=M^2(1-x)+m^2x^2 .
\]

The electron mass terms combined as \(xm^2-x(1-x)m^2=x^2m^2\). With \(u=k_\perp^2/x\simeq E^2x\theta^2\), where \(\theta\) is the emission angle, define

\[
U=u+U_0,\qquad U_0=\mu^2/x,\qquad \kappa=\frac{U}{2E(1-x)} .
\]

The propagator denominators are, for emission before and after the scattering,

\[
b=(p-k)^2-m^2=M^2-\frac{M^2+k_\perp^2}{x}-xm^2=-U,
\]
\[
a=(p+q)^2-m^2\simeq p^+q^-=2E\kappa=\frac{U}{1-x}.
\]

### From the Coulomb field to real photons

Let \(O^{\lambda}\) be the electron matrix element for absorbing field component \(\lambda\) and emitting \(V\), without couplings. Current conservation, \(q_\lambda O^\lambda=0\) with \(q^0=0\), gives \(q_zO^z+q_\perp\!\cdot O_\perp=0\), hence

\[
O^z=\frac{q_\perp\!\cdot O_\perp}{\kappa}.
\]

The Coulomb field couples to \(O^0=O^z+O^-\). A boost from a frame in which the final electron is slow reduces \(O^-\) to at most order \(\mu/[E(1-x)]\) times \(O_\perp\), which is small when the final electron is still fast. The momentum transfers that matter have \(q_\perp\gtrsim\kappa\), so \(O^z\) is of order \(O_\perp\) or larger, and \(O^0\simeq O^z\).

Averaging over the direction of \(q_\perp\) replaces the projection on that direction by half the sum over two transverse polarizations:

\[
\tfrac12\sum_{\rm spins}|O^0|^2\;\to\;\frac{q_\perp^2}{\kappa^2}\,A .
\]

Here \(A\) is the spin-averaged square for a real photon, \(e\gamma\to eV\). The photon virtuality \(t=-q^2=q_\perp^2+\kappa^2\) is neglected inside \(A\), but not in the Coulomb factor. A numerical test with explicit spinors at \(q_\perp=0.02\,\mu\) confirms this replacement to \(2\times10^{-4}\).

### The square for \(e\gamma\to eV\)

Write \(\hat v=v_\lambda\gamma^\lambda\), \(P=p+q\), \(Q=p-k\), now with \(q^2=0\). The operator is

\[
O^{\lambda\nu}=\frac{\gamma^\nu(\hat P+m)\gamma^\lambda}{a}+\frac{\gamma^\lambda(\hat Q+m)\gamma^\nu}{b}.
\]

Both polarization sums may be replaced by \(-g\), because the extra terms vanish by current conservation. Thus

\[
A=\frac14\left[\frac{T_{aa}}{a^2}+\frac{T_{bb}}{b^2}+\frac{2T_{ab}}{ab}\right].
\]

The scalar products follow from squaring momentum conservation:

\[
P\!\cdot p=m^2+\tfrac a2,\quad P\!\cdot p'=m^2+\tfrac{a-M^2}2,\quad p\!\cdot p'=m^2+\tfrac{a+b-M^2}2,
\]
\[
Q\!\cdot p'=m^2+\tfrac b2,\quad Q\!\cdot p=m^2+\tfrac{b-M^2}2,\quad P\!\cdot Q=m^2-\tfrac{M^2}2 .
\]

**Direct terms.** With \(\gamma^\nu(\hat p+m)\gamma_\nu=-2\hat p+4m\), used for \(p\) and \(p'\),

\[
T_{aa}=4\,{\rm Tr}\,(2m-\hat p')(\hat P+m)(2m-\hat p)(\hat P+m).
\]

Using \(\hat P\hat p\hat P=2(P\!\cdot p)\hat P-P^2\hat p\) and \(P^2=m^2+a\), the last three factors become \(m(2m^2+a)+(2m^2-a)\hat P+a\hat p\). Therefore

\[
\begin{aligned}
T_{aa}&=16\left[2m^2(2m^2+a)-(2m^2-a)P\!\cdot p'-a\,p\!\cdot p'\right]\\
&=16\left[m^2(2m^2+M^2)+m^2a-\tfrac12ab\right].
\end{aligned}
\]

The trace \(T_{bb}\) has \(Q\) in place of \(P\). The scalar products show that this exchanges \(a\leftrightarrow b\) and \(p\leftrightarrow p'\), and the trace is symmetric under the latter. So \(T_{bb}\) is \(T_{aa}\) with \(a\leftrightarrow b\).

**Interference.** Contracting first over \(\nu\), then over \(\lambda\), with \(\gamma^\nu\hat A\hat B\gamma_\nu=4A\!\cdot B\) and \(\gamma^\nu\hat A\hat B\hat C\gamma_\nu=-2\hat C\hat B\hat A\), gives

\[
\begin{aligned}
T_{ab}=16\{&-2\,P\!\cdot Q\;p\!\cdot p'+m^2[P\!\cdot p'+p\!\cdot p'+Q\!\cdot p'\\
&+P\!\cdot p+P\!\cdot Q+Q\!\cdot p-2m^2]\}.
\end{aligned}
\]

The square bracket equals \(4m^2+\tfrac32(a+b)-2M^2\). Expanding the first product as well,

\[
T_{ab}=8\left[4m^4+(m^2+M^2)(a+b)-M^4\right].
\]

Adding the pieces and collecting \(r=1/a+1/b=(a+b)/(ab)\),

\[
A=-2\left(\frac ab+\frac ba\right)+4(M^2+2m^2)\left[r+m^2r^2-\frac{M^2}{ab}\right].
\]

Explicit spinors reproduce this to rounding accuracy.

Now insert \(a=U/(1-x)\), \(b=-U\). The first part gives \(2[1+(1-x)^2]/(1-x)\). In the second, \(r=-x/U\) and \(ab=-U^2/(1-x)\), so the bracket is

\[
\frac{-xU+m^2x^2+M^2(1-x)}{U^2}=\frac{-xU+\mu^2}{U^2}=-\frac{xu}{U^2}.
\]

Hence

\[
\frac{(1-x)A}{4}=1-x+\frac{x^2}{2}-x(1-x)(M^2+2m^2)\frac{u}{U^2}.
\]

### Phase space and flux

With the potential \(Ze/t\), the squared amplitude is \(Z^2\varepsilon^2e^6\,q_\perp^2A/(t^2\kappa^2)\). The static-field cross section has the incident factor \(1/(2E)\), one energy delta function with \(2\pi\), and two final-particle factors:

\[
d\sigma=\frac{1}{2E}\,\frac{1}{(2\pi)^5}\,\frac{dx\,d^2k_\perp}{2x}\,\frac{d^2q_\perp}{2(1-x)E}\;
\frac{Z^2\varepsilon^2e^6q_\perp^2A}{t^2\kappa^2}.
\]

Put \(d^2k_\perp\to\pi x\,du\), \(d^2q_\perp\to\pi\,dt\), \(e^6=64\pi^3\alpha^3\) and \(E^2\kappa^2=U^2/[4(1-x)^2]\). The numerical factor is \(64\pi^5/(8\cdot32\pi^5)=1/4\), and

\[
\frac{d\sigma}{dx\,du}=4\alpha^3\varepsilon^2Z^2\,\chi\,\frac{1}{U^2}\,\frac{(1-x)A}{4},\qquad
\chi=\int_{t_{\min}}^{t_{\max}}\frac{t-t_{\min}}{t^2}\,dt .
\]

The improved method takes \(t_{\min}=\kappa^2\) at \(\theta=0\), so \(t_{\min}=[\mu^2/(2Ex(1-x))]^2\).

For the upper limit, note that \(V\) and the final electron together carry \(q_\perp\). The transverse momentum of \(V\) relative to that pair is \(k_\perp-xq_\perp\). The small-\(q_\perp\) treatment fails when \(xq_\perp\) reaches the width \(\mu\), so \(t_{\max}=\mu^2/x^2\). For \(t_{\max}\gg t_{\min}\),

\[
\chi=\ln\frac{t_{\max}}{t_{\min}}-1=2\ln\frac{2E(1-x)}{\mu}-1 .
\]

The method fixes the logarithm. The constant beside it rests on this choice of limit, and is checked below against the full tree-level integral.

The angular integrals are \(\int_0^\infty du/U^2=1/U_0\) and

\[
\int_0^\infty\frac{u\,du}{U^4}=\int_{U_0}^\infty\frac{U-U_0}{U^4}\,dU=\frac1{2U_0^2}-\frac1{3U_0^2}=\frac1{6U_0^2}.
\]

The answer to (a) is therefore

\[
\frac{d\sigma}{dx}=4\alpha^3\varepsilon^2Z^2\,\chi(x)\,S(x),
\]
\[
S=\frac{x}{\mu^2}\left[1-x+\frac{x^2}{2}-\frac{x^2(1-x)(M^2+2m^2)}{6\mu^2}\right].
\]

It requires \(E(1-x)\gg\mu\) and \(xE\gg M\).

### Where the massive spectrum peaks

Away from the endpoint, \(1-x\gg m^2/M^2\), the electron mass drops out:

\[
M^2S=\frac{x(1-x+x^2/3)}{1-x}=x+\frac{x^3}{3(1-x)} .
\]

This rises with \(x\), while \(\chi=2\ln(2E\sqrt{1-x}/M)-1\) falls. To compare them, calculate

\[
(1-x)M^2S'-M^2S=(1-x)+x^2-x=(1-x)^2\ge0 .
\]

So \(S'/S\ge1/(1-x)\), whereas \(-\chi'/\chi=1/[(1-x)\chi]\). The product \(\chi S\) rises as long as \(\chi>1\), and the maximum must be sought near the end.

There set \(y=(1-x)M^2/m^2\). To leading order in \(m^2/M^2\), \(\mu^2=m^2(1+y)\) and

\[
S=\frac{1}{m^2(1+y)}\left[\frac12-\frac{y}{6(1+y)}\right]=\frac{3+2y}{6m^2(1+y)^2},
\]
\[
\chi=2\ln\frac{Ry}{\sqrt{1+y}}-1,\qquad R=\frac{2Em}{M^2}.
\]

The logarithmic derivatives with respect to \(y\) are

\[
\frac{S'}{S}=\frac{2}{3+2y}-\frac{2}{1+y}=-\frac{2(2+y)}{(3+2y)(1+y)},\qquad
\frac{\chi'}{\chi}=\frac{2+y}{y(1+y)\chi}.
\]

Their sum vanishes when

\[
\chi(y)=1+\frac{3}{2y}.
\]

The left side increases with \(y\) and the right side decreases, so there is one solution. It has \(y<1\) if \(\chi(1)>5/2\), that is, if \(R>\sqrt2\,e^{7/4}\simeq8.1\). The assumption \(Em\gg M^2\) ensures this. The answer to (b) is a maximum at

\[
1-x_{\rm peak}=y\,\frac{m^2}{M^2}<\frac{m^2}{M^2}.
\]

Physically, the emission amplitude is largest when the intermediate electron is closest to its mass shell. For a heavy \(V\) the distance \(U_0=M^2(1-x)/x+m^2x\) shrinks towards \(x=1\), until the electron mass stops it. Still closer to the end, the minimum momentum transfer grows and the flux falls, so the maximum lies before the endpoint.

### Photons

For \(M=0\), \(\mu=mx\), and

\[
S=\frac1{m^2x}\left[\frac23(1-x)+\frac{x^2}{2}\right]=\frac1{m^2}\left[\frac{2}{3x}-\frac23+\frac x2\right].
\]

Its derivative, \((-2/(3x^2)+1/2)/m^2\), is negative for \(0<x<1\). The flux \(\chi=2\ln[2E(1-x)/(mx)]-1\) also decreases. The photon spectrum therefore falls throughout, from a \(1/x\) rise (times the logarithm) at the soft end. Here \(U_0=m^2x\) is smallest for soft emission, the reverse of the massive case.

### Numbers

Take \(E=10\) GeV, \(M=10\) MeV, \(Z=10\), \(\varepsilon=10^{-3}\). Then \(m^2/M^2=2.61\times10^{-3}\) and \(R=2\times51.1=102\).

At \(x=0.9\), \(\mu^2=100(0.1)+0.261(0.81)=10.21\) MeV², so \(\chi=2\ln(2000/3.196)-1=11.88\) and

\[
S=\frac{0.9}{10.21}\left[0.505-\frac{0.081\times100.5}{6\times10.21}\right]=0.0328\ {\rm MeV}^{-2}.
\]

At \(x=0.5\) the same steps give \(\chi=13.51\) and \(S=0.005824\) MeV⁻². The ratio of the two cross sections is \((11.88\times0.0328)/(13.51\times0.005824)=4.95\), in agreement with \(23.58/4.76\) from the computed values in nb.

| \(x\) | \(V\), nb | photon, b |
|---|---|---|
| 0.1 | 0.856 | 34.4 |
| 0.5 | 4.76 | 4.28 |
| 0.9 | 23.6 | 1.91 |
| 0.99 | 165 | 1.27 |

The formula peaks at \(1-x=8.3\times10^{-4}\), or \(y=0.32\). The condition derived above gives \(1+3/(2\times0.3195)=5.695\), against the computed \(\chi=5.696\); the condition holds to leading order in \(m^2/M^2\). The cross section there is 460 nb (\(4.6\times10^{-7}\) b) per unit \(x\), and the final electron keeps 8.3 MeV, about 14 times \(\mu\).

The full tree-level amplitude, integrated numerically over forward-going final directions, tests the approximations. For both particles it lies about 0.2% below the formula at every \(x\) in the table. A finer grid changes the value at \(x=0.7\) by only 0.01%; the offset comes mainly from the finite integration ranges. For \(V\) at \(x=0.5\), 0.9 and 0.99, wider ranges reduce it to below 0.1%. At the predicted peak the full result is 457 nb, against 237 nb six times closer to the end and 188 nb ten times farther away. It thus turns over between those outer points. At the closest point the formula is 7% above this integral. The electron has only 1.4 MeV left, so \(E(1-x)\gg\mu\) is no longer well satisfied. It can then also leave at large or backward angles, and the backward directions are missing from the integral. With all directions included, the difference shrinks to about 3%.

The point charge is also an idealization. The scale \(\mu/x\) of the larger momentum transfers is about 14 MeV at \(x=0.5\), but 95 MeV at \(x=0.1\), comparable with the inverse nuclear radius. The size of a neon nucleus (rms charge radius 3.0 fm) lowers the \(V\) cross section by about 17% at \(x=0.1\), about 3% at \(x=0.5\), and less than 1% at \(x=0.9\) and 0.99. Screening is not negligible for \(V\) either. For \(x\) from 0.5 up to the peak its smallest momentum transfer is 0.006 to 0.02 MeV, and elastic scattering on neutral neon gives a cross section lower by about 3% at \(x=0.5\) and at the peak, and by 6 to 7% at \(x=0.9\) and 0.99. For photons screening matters more. At \(x=0.5\) their smallest momentum transfer is about \(10^{-5}\) MeV, far below the inverse atomic radius of roughly \(10^{-2}\) MeV, and in a neutral atom the cross section would be roughly half the tabulated value. Both columns therefore describe a bare point nucleus.

## Variation 1: how much of the emission is in the peak?

Treat \(\chi\) as constant and split the integral of \(S\) at \(1-x=\Delta\), with \(m^2/M^2\ll\Delta\ll1\). Below the split,

\[
M^2\!\int_0^{1-\Delta}\!S\,dx=\frac12+\frac13\left(\ln\frac1\Delta-\frac{11}{6}\right).
\]

Above it, with \(dx=(m^2/M^2)\,dy\) in magnitude, \(3+2y=2(1+y)+1\) and \(Y=\Delta M^2/m^2\gg1\),

\[
\frac16\int_0^Y\frac{3+2y}{(1+y)^2}\,dy=\frac16\left[2\ln(1+Y)+1-\frac1{1+Y}\right]\simeq\frac{2\ln Y+1}{6}.
\]

In the sum \(\Delta\) cancels:

\[
\int_0^1S\,dx\simeq\frac{1}{3M^2}\left[\ln\frac{M^2}{m^2}+\frac16\right].
\]

For the example this is \(2.04/M^2\). The region \(y<1\) contributes \((2\ln2+\tfrac12)/6=0.31\) in the same units, a share of 15%. The true share is smaller, because \(\chi\) decreases towards the end. The peak is high but narrow, and each factor of ten in \(1-x\) between \(m^2/M^2\) and 1 contributes comparably. With the varying flux, the computed median is \(x=0.94\), and 60% of the emission has \(x>0.9\).

## Variation 2: what if \(M^2\gg Em\), still with \(M\ll E\)?

Now the flux falls before the electron mass matters. With \(\delta=1-x\ll1\) and \(m\) neglected, \(S\simeq1/(3M^2\delta)\) and \(\chi=\ln(4E^2\delta/M^2)-1\). Setting the derivative of \(\chi/\delta\) to zero gives \(\chi=1\), or

\[
\delta=\frac{e^2}{4}\,\frac{M^2}{E^2}\qquad(e=2.718\ldots).
\]

This is consistent with neglecting \(m\), since \(M^2/E^2\gg m^2/M^2\). But at this point \(E\delta/\mu=E\sqrt\delta/M=e/2\simeq1.4\), so the condition \(E(1-x)\gg\mu\) fails. The formula can be trusted only for \(1-x\gg M^2/E^2\), where \(\chi>1\) and the spectrum still rises with \(x\). It can't locate the maximum, which lies closer to the end; this needs the full amplitude with exact kinematics.

## Computed results

```
electron mass 0.510999 MeV; E = 10000 MeV; M = 10 MeV
Z = 10; eps = 0.001; 1/alpha = 137.0360
(m/M)^2 = 2.6112e-03; E m/M^2 = 51.10
largest relative error, e gamma -> e V square: 1.5e-14
largest relative error, photon replacement: 2.0e-04
largest relative error, angular integral: 4.4e-16
massive V: x, chi, dsigma/dx formula (nb), full tree (nb), ratio
  0.10  14.096     0.8563     0.8547  0.9981
  0.30  13.845     2.6204     2.6156  0.9982
  0.50  13.507     4.7613     4.7523  0.9981
  0.70  12.994     8.4646     8.4474  0.9980
  0.90  11.878    23.5777    23.5240  0.9977
  0.99   9.369   165.0710   164.6668  0.9976
finer grid / standard grid at x = 0.7: 0.99988
near the end: 1-x, formula (nb), full tree (nb)
  1.3903e-04    252.769    236.552
  8.3416e-04    459.902    456.770
  8.3416e-03    188.237    187.766
peak of formula: x = 0.999166, 1-x = 8.3416e-04
peak: y = (1-x)M^2/m^2 = 0.3195, chi = 5.696
final electron energy at the peak: 8.342 MeV
full tree, peak / value at x = 0.5: 96.12
peak for other masses: M (MeV), 1-x at peak, (m/M)^2
     5 2.3034e-03 1.0445e-02
    10 8.3416e-04 2.6112e-03
    20 3.4935e-04 6.5280e-04
integrated cross section of V: 12.614 nb
median x of V: 0.941; share with x > 0.9: 0.596
photon: x, dsigma/dx formula (b), full tree (b), ratio
  0.10    34.4186    34.3481  0.9980
  0.30     8.6356     8.6181  0.9980
  0.50     4.2812     4.2728  0.9980
  0.70     2.7194     2.7143  0.9981
  0.90     1.9139     1.9104  0.9982
  0.99     1.2745     1.2719  0.9979
```
